**Boltzmann-Langevin source: from single hops to f(1−f)**

Electrons hop from a to b at rate W_ab n_a(1−n_b). With correlations between occupations neglected, the mean flux is J_ab = W_ab f_a(1−f_b). The program tests the source correlator D_ab = δ_ab Σ_c(J_ac+J_ca) − (J_ab+J_ba) and the relaxation matrix Λ that belongs to it. It asserts that D agrees with the short-time covariance from an exact 32-configuration master equation, started away from equilibrium with independently filled states. In equilibrium it asserts that the covariance relaxes to diag(f(1−f)) for grand-canonical number fluctuations, and to diag(u) − uuᵀ/Σu, with u = f(1−f), for fixed number in large cells. A simulation of alternating hops shows that raw counts are strongly correlated, while counts minus their accumulated rates have Poisson variance and no detectable correlation. For a driven two-cell chain, the Langevin covariance and spectrum are compared with master equations for 12 and 24 states per cell. The output shows variances 5 to 6% below f(1−f) in the driven chain, and a largest covariance error that halves when the cell size doubles.

## Program and output

```python
"""
Boltzmann-Langevin source from single scattering events.

Result under test: electrons hop a -> b at rate W[a,b] n_a (1 - n_b).
With J[a,b] = W[a,b] f_a (1 - f_b), the white source of the linearized
kinetic equation  d(df)/dt = -Lam df + xi  has the correlator
    D[a,b] = delta_ab sum_c (J[a,c] + J[c,a]) - (J[a,b] + J[b,a]),
and in equilibrium it gives the covariance diag(f(1-f)) when the total
number fluctuates grand-canonically, or diag(u) - u u^T / sum(u), with
u = f(1-f), when the total number is fixed (large cells).
A cell holds g equivalent states; covariances are g * Cov(N_a/g, N_b/g).
Optional reservoirs fill empty states at rate gain_a and empty filled
states at rate loss_a.  Energies in meV, times in ps, spectra two-sided.
"""
from itertools import product
import numpy as np
from scipy import constants
from scipy.linalg import expm, solve_continuous_lyapunov
from scipy.optimize import brentq, fsolve
from scipy.special import gammaln


def drift(f, W, gain, loss):
    """Mean rate of change of the occupations."""
    J = W * np.outer(f, 1 - f)
    return J.sum(axis=0) - J.sum(axis=1) + gain * (1 - f) - loss * f


def source(f, W, gain, loss):
    """Source correlator predicted by the Poisson argument."""
    J = W * np.outer(f, 1 - f)
    both = J + J.T
    return np.diag(both.sum(axis=1) + gain * (1 - f) + loss * f) - both


def relaxation(f, W, gain, loss, h=1e-4):
    """Lam from central differences of the drift."""
    columns = []
    for e in np.eye(len(f)):
        up = drift(f + h * e, W, gain, loss)
        down = drift(f - h * e, W, gain, loss)
        columns.append(-(up - down) / (2 * h))
    return np.array(columns).T


def generator(g, W, gain, loss):
    """Exact many-particle master equation dp/dt = Q p."""
    m = len(W)
    configs = list(product(range(g + 1), repeat=m))
    index = {c: k for k, c in enumerate(configs)}
    Q = np.zeros((len(configs), len(configs)))

    def add(k, target, rate):
        if rate > 0:
            Q[index[tuple(target)], k] += rate
            Q[k, k] -= rate

    for k, c in enumerate(configs):
        for a in range(m):
            if c[a] < g:
                t = list(c)
                t[a] += 1
                add(k, t, gain[a] * (g - c[a]))
            if c[a] > 0:
                t = list(c)
                t[a] -= 1
                add(k, t, loss[a] * c[a])
            for b in range(m):
                if b != a and c[a] > 0 and c[b] < g:
                    t = list(c)
                    t[a] -= 1
                    t[b] += 1
                    add(k, t, W[a, b] * c[a] * (g - c[b]) / g)
    return np.array(configs, float), Q


def stationary(Q):
    A = Q.copy()
    A[0] = 1.0
    rhs = np.zeros(len(Q))
    rhs[0] = 1.0
    return np.linalg.solve(A, rhs)


def covariance(configs, p):
    d = configs - p @ configs
    return d.T @ (d * p[:, None])


def row(values, digits=4):
    return " ".join(f"{v:.{digits}f}" for v in values)


# ---------- five-level equilibrium example ----------
T = 300.0
kT = constants.k * T / constants.e * 1e3
energy = np.array([0.0, 20.0, 50.0, 90.0, 140.0])
filling = 2
nu = 1.0
m = len(energy)
zero = np.zeros(m)


def fermi(mu):
    return 1 / (np.exp((energy - mu) / kT) + 1)


mu = brentq(lambda x: fermi(x).sum() - filling, -500, 500, xtol=1e-12)
f = fermi(mu)
u = f * (1 - f)
W = nu * np.exp((energy[:, None] - energy[None, :]) / (2 * kT))
np.fill_diagonal(W, 0)
J = W * np.outer(f, 1 - f)
D = source(f, W, zero, zero)
Lam = relaxation(f, W, zero, zero)
assert np.allclose(J, J.T, atol=1e-10)
assert np.allclose(Lam @ np.diag(u), D / 2, atol=1e-8)
assert np.allclose(Lam @ u, 0, atol=1e-8)
rates = np.sort(np.linalg.eigvals(Lam).real)
assert abs(rates[0]) < 1e-8 and rates[1] > 0.1


def evolve(C0, time=100.0):
    """Integrate dC/dt = -Lam C - C Lam^T + D from C0."""
    one = np.eye(m)
    A = np.zeros((m * m + 1, m * m + 1))
    A[:-1, :-1] = -(np.kron(Lam, one) + np.kron(one, Lam))
    A[:-1, -1] = D.ravel()
    start = np.append(C0.ravel(), 1.0)
    return (expm(A * time) @ start)[:-1].reshape(m, m)


# all the number variance is first placed in the lowest level
C0 = np.zeros((m, m))
C0[0, 0] = u.sum()
C_free = evolve(C0)
C_fixed = evolve(np.zeros((m, m)))
fixed_formula = np.diag(u) - np.outer(u, u) / u.sum()
assert np.allclose(C_free, np.diag(u), atol=1e-6)
assert np.allclose(C_fixed, fixed_formula, atol=1e-6)

# reservoir exchange removes the freedom left by number conservation
for gamma in (0.01, 0.3, 5.0):
    gain, loss = gamma * f, gamma * (1 - f)
    C_open = solve_continuous_lyapunov(
        relaxation(f, W, gain, loss), source(f, W, gain, loss))
    assert np.allclose(C_open, np.diag(u), atol=1e-6)

# exact many-particle stationary state with a reservoir
configs, Q = generator(1, W, 0.3 * f, 0.3 * (1 - f))
p = stationary(Q)
C_exact = covariance(configs, p)
assert np.allclose(p @ configs, f, atol=1e-9)
assert np.allclose(C_exact, np.diag(u), atol=1e-9)

# ---------- exact source correlator away from equilibrium ----------
f_test = np.array([0.85, 0.30, 0.60, 0.15, 0.40])
configs, Q = generator(1, W, zero, zero)
p_test = np.prod(np.where(configs > 0, f_test, 1 - f_test), axis=1)
jump = configs[:, None, :] - configs[None, :, :]


def increment_covariance(dt):
    joint = expm(Q * dt) * p_test[None, :]
    mean = np.einsum("yx,yxa->a", joint, jump)
    second = np.einsum("yx,yxa,yxb->ab", joint, jump, jump)
    return (second - np.outer(mean, mean)) / dt


dt = 1e-5
D_exact = 2 * increment_covariance(dt) - increment_covariance(2 * dt)
D_test = source(f_test, W, zero, zero)
source_error = np.abs(D_exact - D_test).max()
assert source_error < 1e-4

# ---------- fixed number: enumeration of all cell fillings ----------


def canonical_covariance(g):
    first = np.indices((g + 1,) * (m - 1)).reshape(m - 1, -1)
    last = filling * g - first.sum(axis=0)
    keep = (last >= 0) & (last <= g)
    N = np.vstack([first, last])[:, keep].T.astype(float)
    logw = (gammaln(g + 1) - gammaln(N + 1) - gammaln(g - N + 1)).sum(axis=1)
    logw -= N @ energy / kT
    weight = np.exp(logw - logw.max())
    return covariance(N, weight / weight.sum()) / g


can8, can16 = canonical_covariance(8), canonical_covariance(16)
can_err8 = np.abs(can8 - fixed_formula).max()
can_err16 = np.abs(can16 - fixed_formula).max()
assert can_err16 < 0.01 and 1.6 < can_err8 / can_err16 < 2.5

# ---------- raw and compensated event counts ----------
# one electron on two states: the hops 1->2 and 2->1 must alternate
rng = np.random.default_rng(7)
w12, w21, window = 1.0, 2.0, 10.0
runs, hops = 100000, 60
wait = rng.exponential(size=(runs, hops))
wait[:, 0::2] /= w12
wait[:, 1::2] /= w21
end = np.cumsum(wait, axis=1)
assert end[:, -1].min() > window
happened = end < window
stay = np.clip(window - (end - wait), 0, wait)
n12 = happened[:, 0::2].sum(axis=1)
n21 = happened[:, 1::2].sum(axis=1)
m12 = n12 - w12 * stay[:, 0::2].sum(axis=1)
m21 = n21 - w21 * stay[:, 1::2].sum(axis=1)
fano_raw = n12.var() / n12.mean()
fano_comp = m12.var() / n12.mean()
corr_raw = np.corrcoef(n12, n21)[0, 1]
corr_comp = np.corrcoef(m12, m21)[0, 1]
# tolerances cover the sampling error of 100000 runs
assert abs(fano_comp - 1) < 0.03 and abs(corr_comp) < 0.02
assert fano_raw < 0.8 and corr_raw > 0.8

# ---------- driven chain: reservoir, cell 1, cell 2, reservoir ----------
W2 = np.array([[0.0, 1.0], [0.5, 0.0]])
gam2 = np.array([1.0, 1.5])
fres = np.array([1.0, 0.1])
gain2, loss2 = gam2 * fres, gam2 * (1 - fres)
f2 = fsolve(lambda x: drift(x, W2, gain2, loss2), [0.6, 0.4], xtol=1e-12)
assert np.abs(drift(f2, W2, gain2, loss2)).max() < 1e-9
L2 = relaxation(f2, W2, gain2, loss2)
D2 = source(f2, W2, gain2, loss2)
C2 = solve_continuous_lyapunov(L2, D2)
omega = 1.0
R = np.linalg.inv(L2 - 1j * omega * np.eye(2))
S2 = (R @ D2 @ R.conj().T)[0, 0].real
driven = {}
for g in (12, 24):
    configs, Q = generator(g, W2, gain2, loss2)
    p = stationary(Q)
    d1 = configs[:, 0] - p @ configs[:, 0]
    response = np.linalg.solve(1j * omega * np.eye(len(Q)) - Q, d1 * p)
    driven[g] = (covariance(configs, p) / g, 2 * (d1 @ response).real / g)
err12 = np.abs(driven[12][0] - C2).max()
err24 = np.abs(driven[24][0] - C2).max()
C2_exact, S2_exact = driven[24]
local = f2 * (1 - f2)
assert err24 < 0.003 and err24 < 0.7 * err12
assert abs(S2_exact - S2) < 0.02 * S2
assert abs(C2_exact[0, 1]) > 5 * err24
assert abs(C2_exact[0, 0] - local[0]) > 3 * err24

# ---------- numbers for the text ----------
print("FIVE LEVELS IN EQUILIBRIUM")
print(f"temperature {T:.0f} K, kT = {kT:.3f} meV")
print("level energies (meV):", row(energy, 0))
print(f"filling {filling} per {m} states, nu = {nu:.1f} /ps")
print(f"chemical potential = {mu:.3f} meV")
print("f:", row(f))
print("u = f(1-f):", row(u))
print(f"sum of u = {u.sum():.4f}")
print(f"W12, W21 = {W[0, 1]:.4f}, {W[1, 0]:.4f} /ps")
for a in range(m):
    print(f"J row {a + 1} (1/ps):", row(J[a]))
for a in range(m):
    print(f"D row {a + 1} (1/ps):", row(D[a]))
print(f"Lam11, Lam12 = {Lam[0, 0]:.4f}, {Lam[0, 1]:.4f} /ps")
print(f"slowest nonzero relaxation rate = {rates[1]:.4f} /ps")
print("variance, free number:", row(np.diag(C_free)))
print("variance, exact with reservoir:", row(np.diag(C_exact)))
print("variance, fixed number:", row(np.diag(C_fixed)))
print(f"covariance 1-2, fixed number = {C_fixed[0, 1]:.4f}")
print("enumerated variance, g=16:", row(np.diag(can16)))
print(f"largest error, g=8 and 16: {can_err8:.5f}, {can_err16:.5f}")
print("SOURCE AWAY FROM EQUILIBRIUM")
print("test occupations:", row(f_test, 2))
print(f"D11 formula, exact = {D_test[0, 0]:.4f}, {D_exact[0, 0]:.4f} /ps")
print(f"D12 formula, exact = {D_test[0, 1]:.4f}, {D_exact[0, 1]:.4f} /ps")
print(f"largest difference = {source_error:.1e} /ps")
print("ALTERNATING HOPS OF ONE ELECTRON")
print(f"rates {w12:.1f}, {w21:.1f} /ps; window {window:.0f} ps; runs {runs}")
print(f"mean count 1->2 = {n12.mean():.3f}")
print(f"variance/mean: raw {fano_raw:.3f}, compensated {fano_comp:.3f}")
print(f"correlation: raw {corr_raw:.3f}, compensated {corr_comp:.3f}")
print("DRIVEN TWO-CELL CHAIN")
print(f"W12, W21 = {W2[0, 1]:.1f}, {W2[1, 0]:.1f} /ps")
print("reservoir rates (1/ps):", row(gam2, 1))
print("reservoir occupations:", row(fres, 1))
print("cell occupations:", row(f2))
print("local f(1-f):", row(local))
print("variance, Langevin:", row(np.diag(C2)))
print("variance, exact g=24:", row(np.diag(C2_exact)))
print(f"covariance: Langevin {C2[0, 1]:.4f}, exact {C2_exact[0, 1]:.4f}")
print(f"largest error, g=12 and 24: {err12:.5f}, {err24:.5f}")
print(f"spectrum of cell 1 at {omega:.0f} rad/ps (ps):")
print(f"  Langevin {S2:.4f}, exact g=24 {S2_exact:.4f}")
print("verified")
```

Printed output:

```
FIVE LEVELS IN EQUILIBRIUM
temperature 300 K, kT = 25.852 meV
level energies (meV): 0 20 50 90 140
filling 2 per 5 states, nu = 1.0 /ps
chemical potential = 37.881 meV
f: 0.8123 0.6663 0.3849 0.1175 0.0189
u = f(1-f): 0.1524 0.2223 0.2368 0.1037 0.0185
sum of u = 0.7338
W12, W21 = 0.6792, 1.4723 /ps
J row 1 (1/ps): 0.0000 0.1841 0.1900 0.1257 0.0532
J row 2 (1/ps): 0.1841 0.0000 0.2294 0.1519 0.0642
J row 3 (1/ps): 0.1900 0.2294 0.0000 0.1567 0.0662
J row 4 (1/ps): 0.1257 0.1519 0.1567 0.0000 0.0438
J row 5 (1/ps): 0.0532 0.0642 0.0662 0.0438 0.0000
D row 1 (1/ps): 1.1059 -0.3682 -0.3800 -0.2515 -0.1063
D row 2 (1/ps): -0.3682 1.2591 -0.4589 -0.3037 -0.1284
D row 3 (1/ps): -0.3800 -0.4589 1.2847 -0.3134 -0.1325
D row 4 (1/ps): -0.2515 -0.3037 -0.3134 0.9563 -0.0877
D row 5 (1/ps): -0.1063 -0.1284 -0.1325 -0.0877 0.4548
Lam11, Lam12 = 3.6274, -0.8280 /ps
slowest nonzero relaxation rate = 3.7710 /ps
variance, free number: 0.1524 0.2223 0.2368 0.1037 0.0185
variance, exact with reservoir: 0.1524 0.2223 0.2368 0.1037 0.0185
variance, fixed number: 0.1208 0.1550 0.1604 0.0891 0.0181
covariance 1-2, fixed number = -0.0462
enumerated variance, g=16: 0.1211 0.1570 0.1626 0.0882 0.0174
largest error, g=8 and 16: 0.00463, 0.00222
SOURCE AWAY FROM EQUILIBRIUM
test occupations: 0.85 0.30 0.60 0.15 0.40
D11 formula, exact = 2.0251, 2.0251 /ps
D12 formula, exact = -0.4704, -0.4704 /ps
largest difference = 1.9e-07 /ps
ALTERNATING HOPS OF ONE ELECTRON
rates 1.0, 2.0 /ps; window 10 ps; runs 100000
mean count 1->2 = 6.772
variance/mean: raw 0.564, compensated 1.002
correlation: raw 0.971, compensated 0.003
DRIVEN TWO-CELL CHAIN
W12, W21 = 1.0, 0.5 /ps
reservoir rates (1/ps): 1.0 1.5
reservoir occupations: 1.0 0.1
cell occupations: 0.6395 0.3403
local f(1-f): 0.2305 0.2245
variance, Langevin: 0.2167 0.2134
variance, exact g=24: 0.2172 0.2138
covariance: Langevin -0.0310, exact -0.0313
largest error, g=12 and 24: 0.00098, 0.00049
spectrum of cell 1 at 1 rad/ps (ps):
  Langevin 0.1784, exact g=24 0.1787
verified
```
